\section*{How hot does aluminium get when it is compressed reversibly by 20\%?}

I start with a piece of aluminium at 293 K and zero pressure. I reduce its volume by 20\%, slowly and without heat exchange, and I want the final temperature.

I have met two expressions for the adiabatic gradient,
\begin{equation}
\left(\frac{\partial T}{\partial P}\right)_S=\frac{\gamma T}{K_S}
\qquad\mbox{and}\qquad
\left(\frac{\partial T}{\partial P}\right)_S=\frac{\alpha TV}{C_P}.
\label{question}
\end{equation}
Are they the same statement? And how do I integrate them, when every quantity on the right changes during the compression? For the Gr\"uneisen parameter I have two candidate laws, $\gamma=\gamma_0x^q$ and $\gamma=g+(\gamma_0-g)x^b$ with $x=V/V_0$. My data are elastic constants, the linear expansion and a Debye temperature.

\section*{Answer}

The two expressions are equal by thermodynamics alone. The integration becomes easy if the thermal free energy contains a single characteristic temperature $\theta(V)$: then $T/\theta$ is constant on an isentrope, and $T$ follows from the volume without any knowledge of the pressure. With the parameters chosen below, the model goes from 293 K to 458 K.

\subsection*{Premises and conventions}

\begin{itemize}
\item The stress is a hydrostatic pressure $P$, positive in compression. The crystal stays in one phase, and its equilibrium states are described by a smooth Helmholtz free energy $F(V,T)$.
\item $V$, $F$, the entropy $S$ and the heat capacities $C_V$, $C_P$ refer to one mole of atoms. $\alpha=V^{-1}(\partial V/\partial T)_P$ is the volume expansion coefficient. The bulk moduli are $K_T=-V(\partial P/\partial V)_T$ and $K_S=-V(\partial P/\partial V)_S$.
\item $C_V>0$ and $K_T>0$ along the path.
\item The compression is reversible and exchanges no heat, so $S$ is constant. The subscript 0 marks the starting state.
\end{itemize}

The Gr\"uneisen parameter is defined by
\begin{equation}
\gamma=\frac{V}{C_V}\left(\frac{\partial P}{\partial T}\right)_V .
\label{gammadef}
\end{equation}

\subsection*{Step 1: the gradient, twice}

From $dF=-S\,dT-P\,dV$ follows the Maxwell relation $(\partial S/\partial V)_T=(\partial P/\partial T)_V$. By \eqref{gammadef} the right side is $\gamma C_V/V$, so
\begin{equation}
dS=\frac{C_V}{T}\,dT+\frac{\gamma C_V}{V}\,dV .
\label{dSV}
\end{equation}
Setting $dS=0$ and dividing by $C_V$ gives
\begin{equation}
\left(\frac{\partial T}{\partial V}\right)_S=-\frac{\gamma T}{V},
\qquad\mbox{that is}\qquad
\left(\frac{\partial\ln T}{\partial\ln V}\right)_S=-\gamma .
\label{lnT}
\end{equation}

To change the variable from $V$ to $P$ we need $(\partial P/\partial V)_S$ to be nonzero. The chain rule with \eqref{gammadef} and \eqref{lnT} gives
\begin{equation}
\left(\frac{\partial P}{\partial V}\right)_S
=-\frac{K_T}{V}+\frac{\gamma C_V}{V}\left(-\frac{\gamma T}{V}\right),
\qquad
K_S=K_T+\frac{\gamma^2C_VT}{V}>0 .
\end{equation}
We may therefore divide \eqref{lnT} by $(\partial P/\partial V)_S=-K_S/V$:
\begin{equation}
\left(\frac{\partial T}{\partial P}\right)_S=\frac{\gamma T}{K_S}.
\label{grad1}
\end{equation}

Now take $T$ and $P$ as variables. The Gibbs energy $G=F+PV$ has $dG=-S\,dT+V\,dP$, hence $(\partial S/\partial P)_T=-(\partial V/\partial T)_P=-\alpha V$ and
\begin{equation}
dS=\frac{C_P}{T}\,dT-\alpha V\,dP .
\end{equation}
With $dS=0$ this yields
\begin{equation}
\left(\frac{\partial T}{\partial P}\right)_S=\frac{\alpha TV}{C_P}.
\label{grad2}
\end{equation}
Both results describe the same derivative, so your two expressions in \eqref{question} agree, and comparing them gives
\begin{equation}
\gamma=\frac{\alpha K_SV}{C_P}.
\label{gammaS}
\end{equation}

Two companion relations will be needed for the numbers. At constant pressure $dV=\alpha V\,dT$; putting this into \eqref{dSV} and multiplying by $T/dT$ gives
\begin{equation}
C_P=C_V(1+\alpha\gamma T).
\label{CP}
\end{equation}
At constant volume, $0=\alpha V\,dT-(V/K_T)\,dP$ gives $(\partial P/\partial T)_V=\alpha K_T$, so that \eqref{gammadef} becomes $\gamma=\alpha K_TV/C_V$.

\subsection*{Step 2: one characteristic temperature}

Equation \eqref{lnT} can be integrated directly if $\gamma$ depends on volume alone. This holds under the following premise:
\begin{equation}
F(V,T)=\Phi(V)+T f(y),\qquad y=\frac{\theta(V)}{T}.
\label{onetheta}
\end{equation}
Here $\Phi$ contains the static lattice energy and the zero-point energy. The Debye model with a volume-dependent $\theta$ has this form.

Since $(\partial y/\partial T)_V=-y/T$, differentiation gives
\begin{equation}
S=-\left(\frac{\partial F}{\partial T}\right)_V=y f'(y)-f(y),
\qquad
C_V=T\left(\frac{\partial S}{\partial T}\right)_V=-y^2f''(y).
\label{SC}
\end{equation}
The entropy depends on $y$ alone, and $dS/dy=yf''=-C_V/y<0$. It is strictly monotonic, so one value of $S$ belongs to one value of $y$. On an isentrope, therefore,
\begin{equation}
\frac{T}{\theta(V)}=\frac{T_0}{\theta(V_0)} .
\label{Ttheta}
\end{equation}

The pressure is $P=-\Phi'(V)-f'(y)\,\theta'(V)$. Its temperature derivative is
\begin{equation}
\left(\frac{\partial P}{\partial T}\right)_V
=\frac{y}{T}f''(y)\,\theta'(V)
=y^2f''(y)\,\frac{\theta'(V)}{\theta(V)}
=-C_V\frac{\theta'(V)}{\theta(V)},
\end{equation}
where the second equality uses $1/T=y/\theta$. Comparison with \eqref{gammadef} shows
\begin{equation}
\gamma(V)=-\frac{d\ln\theta}{d\ln V}.
\label{gammatheta}
\end{equation}
The thermodynamic $\gamma$ is thus a function of volume, and \eqref{Ttheta} is the integral of \eqref{lnT}.

\subsection*{Step 3: integrating your two laws}

Integrating \eqref{gammatheta} from $V_0$ to $V$ and using \eqref{Ttheta},
\begin{equation}
\ln\frac{T}{T_0}=\int_x^1\frac{\gamma(x')}{x'}\,dx' .
\label{integral}
\end{equation}

\textbf{Law A}, $\gamma=\gamma_0x^q$ with $q\neq0$. The integral is $\gamma_0(1-x^q)/q$, and $\gamma_0x^q$ is the current $\gamma$, so
\begin{equation}
T=T_0\exp\left[\frac{\gamma_0-\gamma}{q}\right].
\label{lawA}
\end{equation}
For $q\to0$, $(1-x^q)/q\to-\ln x$, and the result becomes $T=T_0x^{-\gamma_0}$, as it must for constant $\gamma$.

\textbf{Law B}, $\gamma=g+(\gamma_0-g)x^b$ with $b\neq0$. The constant part contributes $-g\ln x$, the other part is integrated as before:
\begin{equation}
T=T_0\,x^{-g}\exp\left[\frac{(\gamma_0-g)(1-x^b)}{b}\right].
\label{lawB}
\end{equation}
Setting $g=0$ and $b=q$ recovers law A.

For a fair comparison, let both laws start with the same logarithmic slope $d\ln\gamma/d\ln x$. At $x=1$ it is $q$ for law A and $b(\gamma_0-g)/\gamma_0$ for law B, so we choose
\begin{equation}
b=\frac{q\gamma_0}{\gamma_0-g}.
\label{match}
\end{equation}

\subsection*{Step 4: pressure and gradient along the path}

The temperature is now known as a function of $x$. The gradient \eqref{grad1} also needs $K_S$, which requires one more premise. I take $K_S=K_0+K'P$ on this isentrope, with constant $K'>0$ and $P=0$ at the start. Then $dP/d\ln x=-(K_0+K'P)$, whose solution is
\begin{equation}
P=\frac{K_0}{K'}\left(x^{-K'}-1\right),\qquad K_S=K_0x^{-K'} .
\label{murn}
\end{equation}
For law A, \eqref{lnT} and \eqref{murn} give
\begin{equation}
\frac{d}{d\ln x}\ln\frac{\gamma T}{K_S}=q-\gamma+K' .
\label{slope}
\end{equation}
If this is positive, the gradient falls during compression.

\subsection*{Numbers for 20\% compression}

The final state has $x=0.8$. I treat the compiled data as values at $T_0=293$ K and zero pressure.

\textbf{Bulk modulus.} In a cubic crystal, equal strains $e$ along the three axes produce the normal stress $(C_{11}+2C_{12})e$ and the volume strain $3e$. Hence $K=(C_{11}+2C_{12})/3$. The values listed by Blaschke, $C_{11}=106.75$ GPa and $C_{12}=60.41$ GPa at room temperature, give $K_0=75.9$ GPa. I assume that these constants are isentropic.

\textbf{Expansion.} Kaye and Laby Online (NPL) lists a linear coefficient of 23.1 ppm/K at 293 K, so $\alpha$ is three times this, 69.3 ppm/K.

\textbf{Heat capacity.} I use the Debye model with $\theta_0=428$ K (listed by Wikipedia, temperature not stated). With $y_0=\theta_0/T_0$ and the gas constant $R$,
\begin{equation}
C_V=\frac{9R}{y_0^3}\int_0^{y_0}\frac{u^4}{4\sinh^2(u/2)}\,du
=22.5\ \mathrm{J/(mol\,K)} .
\end{equation}

\textbf{Gr\"uneisen parameter.} With an assumed molar volume $V_0=10$ cm$^3$/mol, define $a=\alpha K_0V_0/C_V=2.34$. Inserting \eqref{CP} into \eqref{gammaS} gives $\alpha T_0\gamma_0^2+\gamma_0-a=0$, with the positive root
\begin{equation}
\gamma_0=\frac{\sqrt{1+4\alpha T_0a}-1}{2\alpha T_0}=2.24 .
\end{equation}

The remaining parameters are assumed: $q=1$, $g=1.2$ and $K'=4.5$. Equation \eqref{match} then fixes $b=2.16$. What follows describes this model of aluminium.

The initial gradient is $\gamma_0T_0/K_0=8.64$ K/GPa, and the final pressure from \eqref{murn} is 29.2 GPa. At the end of the compression:

\begin{tabular}{lccc}
 & $\gamma$ & $T$ (K) & $(\partial T/\partial P)_S$ (K/GPa)\\
\hline
Law A & 1.79 & 458.4 & 3.96\\
Law B & 1.84 & 460.2 & 4.09
\end{tabular}

With equal starting slopes, the two laws differ by 1.9 K in the final temperature. For law A the characteristic temperature rises by the same factor as $T$, from 428 K to 670 K.

If the listed elastic constants were isothermal instead, $\gamma=\alpha K_TV/C_V$ would make $\gamma_0$ equal to $a$, and law A would end at 468 K.

The initial gradient must not be multiplied by the whole pressure. That product is 252 K, whereas law A gives a rise of 165 K. The reason is \eqref{slope}: here $q+K'>\gamma_0\geq\gamma$, so the gradient falls all along the path.